# Powder Averages in NMR: Orientation Sets and Triangle Interpolation: test program

```python
"""Orientation sets for NMR powder averages, and triangle interpolation.

Results under test:
 (1) The averaging error of a set {u_j, w_j} is sum_lm f_lm q_lm, where
     q_lm = sum_j w_j C_lm(u_j), C_lm = sqrt(4 pi/(2l+1)) Y_lm, and
     eps_l = sqrt(sum_m |q_lm|^2) measures the error at rank l.
 (2) For narrow static lines, linear interpolation on triangles (ASG)
     needs far fewer frequencies than direct summation; for broad lines
     a Lebedev sum is better.
Symbols: nu = frequency in kHz, tau = 2 pi t in rad/kHz, sigma = Gaussian
standard deviation in kHz, n = subdivisions of an octahedron edge.
Lineshape error = integral of |spectrum - reference| for unit-area spectra.
"""
import numpy as np
from scipy.optimize import minimize
from scipy.spatial import SphericalVoronoi
from scipy.special import ellipkm1, eval_legendre, gammaln, lpmv
from pyscf import gto
from pyscf.dft import gen_grid

delta, eta = 10.0, 0.4
principal = np.array([-delta*(1-eta)/2, -delta*(1+eta)/2, delta])
low, middle, high = np.sort(principal)
span = high - low


def frequency(u):
    return (u**2) @ principal


# ---------- orientation sets ----------
hydrogen = gto.M(atom='H 0 0 0', spin=1, basis='sto-3g', verbose=0)


def lebedev(n_points):
    """Angular rule extracted from a one-shell atomic grid."""
    table = gen_grid.gen_atomic_grids(
        hydrogen, atom_grid={'H': (1, n_points)}, prune=None)
    xyz, volume = next(iter(table.values()))
    xyz = np.asarray(xyz)
    volume = np.asarray(volume)
    return (xyz/np.linalg.norm(xyz, axis=1)[:, None], volume/volume.sum())


def from_angles(cos_beta, alpha):
    s = np.sqrt(np.maximum(0, 1-cos_beta**2))
    return np.column_stack([s*np.cos(alpha), s*np.sin(alpha), cos_beta])


fibonacci = [8, 13]
while fibonacci[-1] < 121393:
    fibonacci.append(fibonacci[-1] + fibonacci[-2])


def zcw(n_points, quarter=False):
    multiplier = fibonacci[fibonacci.index(n_points)-2]
    j = np.arange(n_points, dtype=np.int64)
    fraction = ((j*multiplier) % n_points)/n_points
    if quarter:      # z > 0 and 0 <= alpha < pi, midpoint heights
        u = from_angles((j+0.5)/n_points, np.pi*fraction)
    else:
        u = from_angles(2*j/n_points-1, 2*np.pi*fraction)
    return u, np.full(n_points, 1/n_points)


def coulomb(flat_xyz):
    x = flat_xyz.reshape(-1, 3)
    r = np.linalg.norm(x, axis=1)[:, None]
    u = x/r
    d2 = 2-2*(u @ u.T)
    np.fill_diagonal(d2, np.inf)
    inverse = 1/np.sqrt(d2)
    pull = inverse**3 @ u
    gradient = (pull-u*np.sum(pull*u, axis=1)[:, None])/r
    return inverse.sum()/2, gradient.ravel()


def repulsion(n_points):
    j = np.arange(n_points)
    start = from_angles((2*j+1)/n_points-1, j*np.pi*(3-np.sqrt(5)))
    found = minimize(coulomb, start.ravel(), jac=True, method='L-BFGS-B',
                     options=dict(maxiter=4000, maxfun=5000,
                                  ftol=1e-15, gtol=1e-6))
    u = found.x.reshape(-1, 3)
    u = u/np.linalg.norm(u, axis=1)[:, None]
    energy, gradient = coulomb(u.ravel())
    tangential = np.linalg.norm(gradient.reshape(-1, 3), axis=1).max()
    mean_radial = energy/n_points   # outward force is half the potential
    return u, energy, tangential/mean_radial


def harmonics(l, u):
    """All C_lm(u), m = -l..l, as rows."""
    phi = np.arctan2(u[:, 1], u[:, 0])
    z = np.clip(u[:, 2], -1, 1)
    rows = []
    for m in range(l+1):
        norm = np.exp(0.5*(gammaln(l-m+1)-gammaln(l+m+1)))
        rows.append(norm*lpmv(m, l, z)*np.exp(1j*m*phi))
    negative = [(-1)**m*np.conj(rows[m]) for m in range(l, 0, -1)]
    return np.array(negative+rows)


def rank_error(l, u, w):
    return np.linalg.norm(harmonics(l, u) @ w)


rep_u, rep_energy, force_ratio = repulsion(146)
assert force_ratio < 1e-3
areas = SphericalVoronoi(rep_u, radius=1.0).calculate_areas()
assert abs(areas.sum()-4*np.pi) < 1e-8
sets = {'ZCW': zcw(144),
        'REP-equal': (rep_u, np.full(146, 1/146)),
        'REP-Voronoi': (rep_u, areas/areas.sum()),
        'Lebedev': lebedev(146)}

# Addition theorem: explicit harmonics against a double Legendre sum.
for u, w in sets.values():
    for l in (3, 8, 20):
        double_sum = w @ eval_legendre(l, np.clip(u @ u.T, -1, 1)) @ w
        assert abs(rank_error(l, u, w)**2-double_sum) < 1e-11
# Design degree of the Lebedev rule, and first failing rank.
lebedev_low = max(rank_error(l, *sets['Lebedev']) for l in range(1, 20))
assert lebedev_low < 1e-10
assert rank_error(20, *sets['Lebedev']) > 1e-3
# Endpoint errors of ZCW.
zu, zw = sets['ZCW']
zcw_p1 = zw @ zu[:, 2]
zcw_p2 = zw @ eval_legendre(2, zu[:, 2])
assert abs(zcw_p1+1/144) < 1e-12 and abs(zcw_p2-1/144**2) < 1e-12
assert max(rank_error(l, *sets['REP-equal']) for l in range(1, 7)) < 0.02

print(f"Principal values xx, yy, zz: {principal.round(6)} kHz")
print(f"REPULSION N=146: energy {rep_energy:.4f} (unit charges, radius 1),"
      f" tangential/radial force {force_ratio:.1e}")
print(f"Random-set rms eps_l at N=146: {146**-0.5:.4f}")
print(f"Lebedev N=146: max eps_l for l=1..19 {lebedev_low:.1e},"
      f" (L+1)^2/(3N) = {20**2/(3*146):.3f}")
print(f"ZCW N=144: mean P1 {zcw_p1:.4e}, mean P2 {zcw_p2:.4e}")
print("eps_l (dimensionless), columns: " + ", ".join(sets))
for l in (1, 2, 4, 6, 8, 12, 16, 18, 20, 22, 24, 28):
    print(f" l={l:2d} " + " ".join(
        f"{rank_error(l, u, w):11.2e}" for u, w in sets.values()))

# ---------- exact static lineshape ----------
edges = np.linspace(0, 1, 301)
gx, gw = np.polynomial.legendre.leggauss(8)
s_nodes = (edges[:-1, None]+(gx+1)/2*np.diff(edges)[:, None]).ravel()
s_weights = (gw/2*np.diff(edges)[:, None]).ravel()
exact_nu, exact_mass = [], []
for end, other in ((high, low), (low, high)):
    length = abs(end-middle)
    offset = length*s_nodes**3       # clusters nodes at the singularity
    nu = middle+np.sign(end-middle)*offset
    product = length*np.abs(nu-other)
    density = ellipkm1(offset*span/product)/(np.pi*np.sqrt(product))
    exact_nu.append(nu)
    exact_mass.append(density*3*length*s_nodes**2*s_weights)
exact_nu = np.concatenate(exact_nu)
exact_mass = np.concatenate(exact_mass)


def exact_signal(tau):
    return exact_mass @ np.exp(1j*exact_nu*tau)


second_moment = exact_mass @ exact_nu**2
assert abs(exact_mass.sum()-1) < 1e-7
assert abs(second_moment-delta**2*(1+eta**2/3)/5) < 1e-5
big_u, big_w = lebedev(5810)
for tau in (0.5, 2.0):
    average = big_w @ np.exp(1j*frequency(big_u)*tau)
    assert abs(average-exact_signal(tau)) < 1e-7
print(f"Exact lineshape: area {exact_mass.sum():.8f},"
      f" second moment {second_moment:.5f} kHz^2")

# ---------- error of the time signal, rank by rank ----------
tau_test = 0.8
fine_u, fine_w = lebedev(2030)
fine_signal = np.exp(1j*frequency(fine_u)*tau_test)
predicted = {name: 0j for name in sets}
bound = {name: 0.0 for name in sets}
highest_rank = 0
for l in range(2, 41, 2):
    coefficient = (2*l+1)*(np.conj(harmonics(l, fine_u))
                           @ (fine_w*fine_signal))
    size = np.linalg.norm(coefficient)
    if size > 1e-3:
        highest_rank = l
    for name, (u, w) in sets.items():
        q = harmonics(l, u) @ w
        predicted[name] += coefficient @ q
        bound[name] += size*np.linalg.norm(q)


def signal_error(name, tau):
    u, w = sets[name]
    return w @ np.exp(1j*frequency(u)*tau)-exact_signal(tau)


for name in sets:
    actual = signal_error(name, tau_test)
    assert abs(actual-predicted[name]) < 1e-5
    assert abs(actual) <= bound[name]+1e-5
assert abs(signal_error('Lebedev', 0.25)) < 1e-5
assert abs(signal_error('Lebedev', 2.0)) > 1e-3
print(f"tau={tau_test} rad/kHz: span*tau = {span*tau_test:.1f},"
      f" highest rank with norm > 0.001: {highest_rank}")
print("Signal error |average-exact|, same columns:")
for tau in (0.25, 0.8, 2.0):
    print(f" tau={tau:4.2f} rad/kHz (t={1000*tau/(2*np.pi):5.1f} us) "
          + " ".join(f"{abs(signal_error(k, tau)):9.2e}" for k in sets))
print(f" rank-sum bounds at tau={tau_test}: "
      + " ".join(f"{bound[k]:9.2e}" for k in sets))

# ---------- spectra on a fine frequency mesh ----------
mesh = 0.005
n_bins = int(round(span/mesh))+11
centres = low-5*mesh+mesh*np.arange(n_bins)
bin_edges = np.append(centres-mesh/2, centres[-1]+mesh/2)


def deposit(u, w):
    """Direct sum; linear sharing keeps each line's mean frequency."""
    position = (frequency(u)-centres[0])/mesh
    k = np.floor(position).astype(int)
    f = position-k
    return (np.bincount(k, w*(1-f), minlength=n_bins)
            + np.bincount(k+1, w*f, minlength=n_bins))


def octant(n):
    """Flat vertices on x+y+z=1 and the n^2 triangles joining them."""
    label, points, triangles = {}, [], []
    for i in range(n+1):
        for j in range(n+1-i):
            label[i, j] = len(points)
            points.append((i, j, n-i-j))
    for i in range(n):
        for j in range(n-i):
            a, b = label[i+1, j], label[i, j+1]
            triangles.append((label[i, j], a, b))
            if i+j < n-1:
                triangles.append((a, b, label[i+1, j+1]))
    return np.array(points)/n, np.array(triangles)


def unit(points):
    return points/np.linalg.norm(points, axis=-1, keepdims=True)


def solid_angles(flat, triangles):
    a, b, c = np.moveaxis(unit(flat)[triangles], 1, 0)
    triple = np.abs(np.sum(a*np.cross(b, c), axis=1))
    bottom = 1+np.sum(a*b+b*c+c*a, axis=1)
    return 2*np.arctan2(triple, bottom)


def tent_cdf(x, a, b, c):
    """Area fraction of a triangle where the linear function is below x."""
    left = ((np.clip(x, a, b)-a)**2
            / np.maximum((b-a)*(c-a), 1e-300))
    right = ((c-np.clip(x, b, c))**2
             / np.maximum((c-b)*(c-a), 1e-300))
    return np.where(x < b, left, 1-right)


def asg(n):
    flat, triangles = octant(n)
    weights = solid_angles(flat, triangles)
    assert abs(weights.sum()-np.pi/2) < 1e-10
    weights = weights/weights.sum()
    corners = np.sort(frequency(unit(flat))[triangles], axis=1)
    cumulative = np.zeros(n_bins+1)
    for k in range(0, len(weights), 512):
        a, b, c = corners[k:k+512].T[:, :, None]
        cumulative += weights[k:k+512] @ tent_cdf(bin_edges[None, :], a, b, c)
    return np.diff(cumulative)


# Tent law against counting small equal-area pieces of a triangle.
flat, triangles = octant(150)
pieces = flat[triangles].mean(axis=1) @ np.array([-1.0, 0.4, 2.0])
for x in (-0.5, 0.3, 0.9, 1.7):
    assert abs(np.mean(pieces < x)-tent_cdf(x, -1.0, 0.4, 2.0)) < 0.01


class Broadening:
    def __init__(self, sigma):
        self.step = sigma/6
        grid = np.arange(low-6*sigma, high+6*sigma, self.step)

        def kernel(nu):
            return (np.exp(-0.5*((grid[:, None]-nu)/sigma)**2)
                    / (sigma*np.sqrt(2*np.pi)))
        self.matrix = kernel(centres)
        self.reference = kernel(exact_nu) @ exact_mass

    def error(self, masses):
        return np.abs(self.matrix @ masses-self.reference).sum()*self.step


asg_n = [4, 6, 8, 10, 12, 14, 16, 20, 24, 28, 32, 40, 48, 64]
asg_spectra = {n: asg(n) for n in asg_n}
zcw_sizes = [k for k in fibonacci if k >= 34]
zcw_spectra = {k: deposit(*zcw(k, quarter=True)) for k in zcw_sizes}


def vertices(n):
    return (n+1)*(n+2)//2


def settled(sizes, errors, tolerance=0.01):
    """First size from which every tested error meets the tolerance."""
    bad = np.nonzero(np.array(errors) > tolerance)[0]
    k = bad[-1]+1 if len(bad) else 0
    assert k < len(sizes)
    return sizes[k]


needed = {}
print("Orientations for 1% lineshape error (ZCW quarter, ASG octant):")
for sigma in (0.4, 0.2, 0.1):
    line = Broadening(sigma)
    asg_errors = [line.error(asg_spectra[n]) for n in asg_n]
    zcw_errors = [line.error(zcw_spectra[k]) for k in zcw_sizes]
    n_asg = settled(asg_n, asg_errors)
    n_zcw = settled(zcw_sizes, zcw_errors)
    needed[sigma] = (n_zcw, vertices(n_asg))
    print(f" sigma={sigma} kHz: ZCW {n_zcw}, ASG {vertices(n_asg)}"
          f" (n={n_asg}), ratio {n_zcw/vertices(n_asg):.1f}")
    if sigma == 0.4:
        e16, e64 = (asg_errors[asg_n.index(n)] for n in (16, 64))
        order = np.log(e16/e64)/np.log(4)
        assert order > 1.6
        print(f"  ASG error n=16: {e16:.2e}, n=64: {e64:.2e},"
              f" observed order {order:.2f}")
assert needed[0.1][0] > 5*needed[0.1][1]
growth_zcw = needed[0.1][0]/needed[0.4][0]
growth_asg = needed[0.1][1]/needed[0.4][1]
assert growth_zcw > growth_asg
print(f"Growth of N from sigma=0.4 to 0.1 kHz: ZCW {growth_zcw:.1f},"
      f" ASG {growth_asg:.1f}")

# The last broadening object has sigma = 0.1 kHz: a sharp line.
sharp_sigma = 0.1
flat4, triangles4 = octant(4)
barycentric = flat4[triangles4].mean(axis=1)
deviation = {}
print("Sharp line, sigma=0.1 kHz: ASG error, rigorous-form bound,"
      " direct sum on same vertices")
for n in (16, 32):
    flat, triangles = octant(n)
    omega = solid_angles(flat, triangles)
    omega = omega/omega.sum()
    inside = np.einsum('kb,tbc->tkc', barycentric, flat[triangles])
    g = np.linalg.norm(inside, axis=2)**-3
    g = g/g.mean(axis=1, keepdims=True)
    corner_nu = frequency(unit(flat))[triangles]
    linear = corner_nu @ barycentric.T
    centre = corner_nu.mean(axis=1)[:, None]
    local = (g*np.abs(linear-frequency(unit(inside)))
             + np.abs(g-1)*np.abs(linear-centre)).mean(axis=1)
    limit = np.sqrt(2/np.pi)/sharp_sigma*(omega @ local)
    vertex_weight = np.bincount(triangles.ravel(), np.repeat(omega/3, 3))
    direct_error = line.error(deposit(unit(flat), vertex_weight))
    asg_error = line.error(asg_spectra[n])
    assert asg_error < limit
    assert direct_error > 5*asg_error
    print(f" n={n}, {vertices(n)} vertices: {asg_error:.2e},"
          f" {limit:.2e}, {direct_error:.2e}")
    cubic = (np.linalg.norm(flat, axis=1)**-3)[triangles].mean(axis=1)
    deviation[n] = np.max(np.abs(cubic/cubic.sum()/omega-1))
assert 3 < deviation[16]/deviation[32] < 5
print(f"Max relative deviation of R^-3 weights: n=16 {deviation[16]:.2e},"
      f" n=32 {deviation[32]:.2e}")


def distinct(u):
    return int(np.sum(np.all(u > -1e-9, axis=1)))


sharp_lebedev = line.error(deposit(big_u, big_w))
assert sharp_lebedev > 3*line.error(asg_spectra[32])
print(f" Lebedev 5810 ({distinct(big_u)} distinct in octant):"
      f" error {sharp_lebedev:.2e}")

# A broad line reverses the ranking.
broad = Broadening(2.0)
medium_u, medium_w = lebedev(1202)
broad_lebedev = broad.error(deposit(medium_u, medium_w))
broad_asg = broad.error(asg_spectra[24])
assert distinct(medium_u) < vertices(24)
assert broad_lebedev < 0.1*broad_asg
print(f"Broad line, sigma=2 kHz: Lebedev 1202 ({distinct(medium_u)}"
      f" distinct) error {broad_lebedev:.2e}")
print(f" ASG n=24 ({vertices(24)} vertices) error {broad_asg:.2e}")
print("success")
```

It prints:

```
Principal values xx, yy, zz: [-3. -7. 10.] kHz
REPULSION N=146: energy 9684.5404 (unit charges, radius 1), tangential/radial force 6.2e-08
Random-set rms eps_l at N=146: 0.0828
Lebedev N=146: max eps_l for l=1..19 2.1e-16, (L+1)^2/(3N) = 0.913
ZCW N=144: mean P1 -6.9444e-03, mean P2 4.8225e-05
eps_l (dimensionless), columns: ZCW, REP-equal, REP-Voronoi, Lebedev
 l= 1    7.01e-03    2.82e-06    2.85e-06    7.36e-18
 l= 2    4.30e-04    4.03e-04    1.06e-04    4.70e-17
 l= 4    1.04e-03    7.38e-04    3.81e-04    1.23e-16
 l= 6    1.97e-03    2.37e-03    1.32e-03    7.25e-17
 l= 8    3.22e-03    1.60e-03    4.02e-04    1.14e-16
 l=12    7.36e-03    3.86e-03    2.05e-03    9.93e-17
 l=16    1.56e-02    5.79e-03    5.27e-03    2.08e-16
 l=18    3.97e-02    1.97e-02    1.87e-02    1.87e-16
 l=20    1.54e-01    2.46e-02    2.58e-02    2.34e-01
 l=22    9.55e-02    2.61e-01    2.62e-01    1.67e-01
 l=24    1.44e-01    9.86e-02    9.71e-02    1.87e-01
 l=28    5.62e-02    3.64e-02    3.66e-02    1.03e-01
Exact lineshape: area 1.00000000, second moment 21.06667 kHz^2
tau=0.8 rad/kHz: span*tau = 13.6, highest rank with norm > 0.001: 26
Signal error |average-exact|, same columns:
 tau=0.25 rad/kHz (t= 39.8 us)  1.36e-05  7.64e-04  3.52e-04  2.44e-07
 tau=0.80 rad/kHz (t=127.3 us)  1.46e-04  2.53e-03  2.59e-03  1.03e-02
 tau=2.00 rad/kHz (t=318.3 us)  5.61e-02  3.05e-02  3.18e-02  2.92e-01
 rank-sum bounds at tau=0.8:  8.27e-02  4.29e-02  2.94e-02  2.86e-02
Orientations for 1% lineshape error (ZCW quarter, ASG octant):
 sigma=0.4 kHz: ZCW 377, ASG 120 (n=14), ratio 3.1
  ASG error n=16: 6.93e-03, n=64: 4.34e-04, observed order 2.00
 sigma=0.2 kHz: ZCW 987, ASG 120 (n=14), ratio 8.2
 sigma=0.1 kHz: ZCW 4181, ASG 153 (n=16), ratio 27.3
Growth of N from sigma=0.4 to 0.1 kHz: ZCW 11.1, ASG 1.3
Sharp line, sigma=0.1 kHz: ASG error, rigorous-form bound, direct sum on same vertices
 n=16, 153 vertices: 9.04e-03, 2.59e-01, 3.64e-01
 n=32, 561 vertices: 2.09e-03, 6.50e-02, 1.18e-01
Max relative deviation of R^-3 weights: n=16 5.62e-03, n=32 1.42e-03
 Lebedev 5810 (760 distinct in octant): error 6.29e-02
Broad line, sigma=2 kHz: Lebedev 1202 (166 distinct) error 1.52e-07
 ASG n=24 (325 vertices) error 2.49e-03
success
```
